CONDUCTANCE MODEL OF ASPECT-RATIO DEPENDENT ETCHING
Br atoms in a deep silicon trench

Student: Bromine atoms enter a trench and a fraction W of them reaches the floor. Why is the floor etch rate not simply W times the rate on an open surface?

Lecturer: Because an atom that lands on the floor without reacting can come back and try again. The result that counts these further attempts is

R = W / (W + S − WS).

R is the etch rate averaged over the floor, divided by the rate on an open surface. S is the probability that a Br atom reacts when it strikes silicon, with 0 < S ≤ 1.

Student: And W?

Lecturer: Take an atom that enters at a random point of the mouth, with directions distributed by the cosine law. W is the probability that it reaches the floor before it leaves again through the mouth.

Student: Fix the physical picture before you derive anything.

Lecturer: These premises serve both derivations:

• The trench is long, with straight vertical walls, so mouth and floor have equal areas.
• The atoms do not collide with one another inside it.
• The walls are inert and diffuse: each atom that strikes a wall leaves it again by the cosine law.
• The plasma supplies the same flux Γ₀ of Br atoms, cosine-distributed, to the mouth and to the open surface.
• Etching is neutral-limited: the rate is proportional to the flux of reacting Br atoms, with the same factor and the same S on the floor and on the open surface.
• Unreacted atoms leave the floor by the cosine law, spread uniformly over its area.
• The depth stays fixed while an atom is inside.


FIRST DERIVATION: THE HISTORY OF ONE ATOM

Lecturer: Follow one atom from the mouth. It makes its first landing on the floor with probability W. There it reacts with probability S and is re-emitted with probability 1 − S.

Student: Then you need the probability that a re-emitted atom gets out. That is a journey in the other direction, so why should W describe it?

Lecturer: Reflect the trench in the horizontal plane at half its depth. The walls map onto themselves, and floor and mouth change places. Uniform cosine emission from the floor becomes uniform cosine entry through the mouth. An atom leaving the floor therefore escapes with probability W and lands on the floor again with probability 1 − W.

Student: Could it bounce between the walls for ever?

Lecturer: No. From any point of a wall of finite depth, a single flight reaches the mouth or the floor with a probability that stays above some fixed positive number. The chance of surviving n wall collisions then goes to zero as n grows.

Student: So one failed attempt followed by a return has probability (1 − S)(1 − W).

Lecturer: Call that product r. Reaction at landing number n + 1 requires the first arrival, n failures with return, and then a reaction. Its probability is W rⁿ S. These events exclude one another, so the total reaction probability of an entering atom is

P = W S (1 + r + r² + …) = W S / (1 − r).

The series converges because W > 0 and S > 0 give r < 1. Expanding the denominator,

1 − r = 1 − (1 − S)(1 − W) = W + S − WS.

Student: That is a probability per entering atom, and I asked for a rate.

Lecturer: Mouth and floor have equal areas, so the reacting flux averaged over the floor is Γ₀P. On the open surface it is Γ₀S. The ratio is

R = P / S = W / (W + S − WS).


SECOND DERIVATION: SUPERPOSING TWO FLUX FIELDS

Student: I would like a route without atom histories and without the mirror argument.

Lecturer: Then solve for the steady flux on the walls. Measure lengths in units of the trench width, so that the depth equals the aspect ratio A. Cut each wall into N strips of height d = A/N, numbered i = 0 to N − 1 from the top. Each strip emits uniformly over its area.

Let xᵢ be the flux striking strip i. It is the same on both walls by left-right symmetry. Let E be the flux emitted by the floor and B the mean flux striking it. An inert strip emits what it receives, so

xᵢ = mᵢ Γ₀ + qᵢ E + Σⱼ Fᵢⱼ xⱼ,
B = f Γ₀ + 2d Σᵢ qᵢ xᵢ.

Student: What are the coefficients?

Lecturer: Of the atoms emitted by strip i, the fraction mᵢ flies directly to the mouth, qᵢ to the floor and Fᵢⱼ to strip j of the opposite wall. The fraction f flies directly from mouth to floor. View-factor reciprocity, area times fraction being equal in both directions, lets the same fractions describe what strip i receives.

For long strips with an unobstructed view, the crossed-string rule gives these fractions. With g(u) = √(1 + u²),

Fᵢⱼ = [g((i−j+1)d) + g((i−j−1)d) − 2g((i−j)d)] / (2d),
mᵢ = 1/2 − [g((i+1)d) − g(id)] / (2d),
qᵢ = 1/2 − [g((N−i)d) − g((N−i−1)d)] / (2d),
f = √(1 + A²) − A.

Student: Solving N coupled equations will not give me a formula with two symbols in it.

Lecturer: It will, because two particular solutions are enough. For the first, let mouth and floor both emit the flux a. Every atom leaving a strip goes to the mouth, the floor or the opposite wall, so mᵢ + qᵢ + Σⱼ Fᵢⱼ = 1. Hence xᵢ = a solves the wall equations. The floor sum is f + 2d Σᵢ qᵢ = 1, which gives B = a.

For the second, let the mouth emit the flux b and the floor emit nothing. By the definition of W, and with equal areas, B = bW.

Student: How do you know there is no other wall solution for the same emission?

Lecturer: Each row of F sums to 1 − mᵢ − qᵢ, which is less than 1. The wall equations therefore have a unique solution. They are also linear, so I may add the two fields:

Γ₀ = a + b,
E = a,
B = a + bW.

The floor re-emits the unreacted part of what it receives, E = (1 − S)B. This reads

a = (1 − S)(a + bW), so a = (1 − S)Wb / S.

Substitution gives

B = a + bW = Wb / S,
Γ₀ = a + b = b(W + S − WS) / S.

The reacting fluxes are SB on the floor and SΓ₀ on the open surface. Their ratio is

R = B / Γ₀ = W / (W + S − WS).

Student: Here W belongs to the strip model. Does the formula become correct when N is large?

Lecturer: It holds at every N, because both particular solutions satisfy the strip equations at every N. Under these premises the discretisation error enters R through W.


A TRENCH WITH NUMBERS

Student: Show me, with a solution that does not use the formula.

Lecturer: Take a trench 100 nm wide and 1000 nm deep, so A = 10. For this model I assume S = 0.2 and an open-surface etch rate of 5 nm/s.

With E = 0 and N = 80, the strip equations give W = 0.2407. With N = 40 they give W = 0.2413, a relative difference of 0.22 %.

Now put E = (1 − S)B directly into the equations with N = 80 and solve for all fluxes together. The outcome is B/Γ₀ = 0.613203. The formula with the W found at the same N gives R = 0.613203. The model's floor rate is 3.07 nm/s, whereas W times the open rate would be 1.20 nm/s.

Student: What makes this an aspect-ratio effect? There is no depth in the formula.

Lecturer: The depth acts through W. To reach a deeper floor, an atom must first cross the level of a shallower one. Up to that crossing its history is the same in both trenches, and after it the atom may still return to the mouth. So W falls as the trench deepens at fixed width. At fixed S,

dR/dW = S / (W + S − WS)² > 0,

so R falls too. The inverse form shows how S controls the effect:

1/R = 1 + S(1/W − 1).

For a given W < 1, a smaller S brings R closer to 1.


WHAT EACH ROUTE ASSUMES

Student: I still object to the uniform floor emission. An unreacted atom leaves from where it landed, and the landings need not be uniform.

Lecturer: That is a premise of both routes, and they use it at different places. In the first, it lets every return have the same probability 1 − W, whatever happened before. In the second, it lets one number E describe the floor, tied to the mean flux B.

Student: Is there a case where I can drop it?

Lecturer: There are two limits. At S = 1 nothing is re-emitted, so R = W without that premise. At S = 0 a uniform flux Γ₀ on every surface satisfies the balance at each point of the floor, so the flux ratio B/Γ₀ is 1 even when atoms leave from where they landed.

Student: Then separate the remaining assumptions for me.

Lecturer: The first route assumes:

• Independent atoms, with the same S at every landing.
• Mirror symmetry about half depth, which makes the escape probability from the floor equal to W.
• Equal mouth and floor areas, to turn a probability per atom into a flux ratio.

It needs no strips and no view factors.

The second route assumes:

• A steady state with linear flux equations, so that fields can be added.
• Inert walls that emit all they receive, which makes the uniform field a solution.
• Equal mouth and floor areas, so that the second field gives B = bW.
• Uniform emission over each strip, which fixes the value of W at finite N.

It does not use the mirror symmetry about half depth.

Student: So if the walls consumed bromine, both would break?

Lecturer: Yes, at identifiable steps. In the first route, an atom leaving the floor could end on a wall, so its return probability would no longer be 1 − W. In the second, a strip would emit less than it receives, and the uniform field would no longer solve the wall equations.